# Spring softening in a biased silicon accelerometer

**Lecturer:** Here is the problem. The proof mass of a silicon accelerometer moves as a rigid conducting plate, parallel to one fixed electrode. Its displacement $x$ counts positive toward the electrode, and $x=0$ is the rest position without bias. The data are:

- gap at zero bias: $g$ = 2000 nm
- plate area: $A$ = 0.5 mm²
- bias voltage across the gap: $V$ = 2 V
- assumed spring constant: $k$ = 10 N/m
- assumed mass: $m$ = 2 × 10⁻⁸ kg

The spring is linear, the gap is vacuum with a uniform field, and damping is left out. The source holds $V$ fixed, also while the plate vibrates. Gravity has no component along $x$. The bias has been raised slowly from zero. Find:

1. the static displacement $x_0$
2. the small-signal stiffness and the resonance frequency
3. the extra displacement when the frame accelerates slowly along $-x$ at $a$ = 0.1 m/s²
4. the bias at which the resonance frequency vanishes

**Student:** I object already. The force between the plates is $Q^2/(2\varepsilon_0A)$. There is no gap in it, so it can't change any stiffness.

**Lecturer:** At fixed charge $Q$ you are right. The field energy is $Q^2(g-x)/(2\varepsilon_0A)$, and minus its derivative with respect to $x$ at fixed $Q$ is your force. But here the voltage is fixed, so the charge follows the gap:

$$Q=\frac{\varepsilon_0AV}{g-x},\qquad F_\text{el}=\frac{Q^2}{2\varepsilon_0A}=\frac{\varepsilon_0AV^2}{2(g-x)^2}.$$

The force grows as the plate approaches. The net force and the small-signal stiffness are

$$F=-kx+\frac{\varepsilon_0AV^2}{2(g-x)^2},\qquad k_\text{eff}=-\frac{dF}{dx}=k-\frac{\varepsilon_0AV^2}{(g-x)^3}.$$

**Student:** Then I set $x=0$, get $k-\varepsilon_0AV^2/g^3$, and I'm done.

**Lecturer:** The plate doesn't vibrate about $x=0$. It vibrates about $x_0$, where the net force is zero:

$$kx_0=\frac{\varepsilon_0AV^2}{2(g-x_0)^2}\quad\Rightarrow\quad\frac{\varepsilon_0AV^2}{(g-x_0)^3}=\frac{2kx_0}{g-x_0}.$$

Put this into the stiffness:

$$k_\text{eff}=k-\frac{2kx_0}{g-x_0}=k\,\frac{g-3x_0}{g-x_0}.$$

A small deviation $\delta=x-x_0$ obeys $m\ddot\delta=-k_\text{eff}\,\delta$. For $x_0<g/3$ the frequency is therefore

$$f=f_0\sqrt{\frac{g-3x_0}{g-x_0}},\qquad f_0=\frac{1}{2\pi}\sqrt{\frac{k}{m}}.$$

**Student:** Now the voltage has disappeared. So I could switch the bias off, push the plate to $g/3$ with a needle, and the spring would lose its stiffness?

**Lecturer:** No, because your needle changes the force balance. With a constant extra force $P$ toward the electrode, the balance reads $kx_0=F_\text{el}+P$, and the same steps give

$$k_\text{eff}=k-\frac{2(kx_0-P)}{g-x_0}.$$

Without bias, $P=kx_0$ and $k_\text{eff}=k$. The formula with $g-3x_0$ belongs to $P=0$, where the bias alone holds the plate at $x_0$. The voltage is still there, encoded in $x_0$.

**Student:** Fine, but finding $x_0$ means solving a cubic. Which of its three roots do I take?

**Lecturer:** Write $u=x_0/g$. The force balance becomes

$$u(1-u)^2=\beta,\qquad \beta=\frac{\varepsilon_0AV^2}{2kg^3}.$$

Here $\varepsilon_0AV^2$ = 1.77 × 10⁻¹⁷ N m² and $2kg^3$ = 1.60 × 10⁻¹⁶ N m². The units cancel, and $\beta$ = 0.1107.

The left side has the derivative $(1-u)(1-3u)$. It rises from 0 at $u=0$ to $4/27$ at $u=1/3$, then falls to 0 at $u=1$. Our $\beta$ lies below $4/27$ = 0.1481, so there are two equilibria inside the gap: $u$ = 0.1550 and $u$ = 0.5524. The third root has $u>1$, beyond the electrode.

**Student:** Two equilibria inside the gap. Why shouldn't the plate sit at the second one?

**Lecturer:** Check its stiffness. There $u>1/3$, so $k_\text{eff}$ is negative, namely −14.7 N/m. A small deviation grows, and that equilibrium is unstable. Raising the bias slowly from zero starts at $u=0$ and follows the first root, where $k_\text{eff}$ is positive. Hence

$x_0=ug$ = 310 nm.

The spring force $kx_0$ is 3.10 × 10⁻⁶ N, and the electrostatic force $\varepsilon_0AV^2/[2(g-x_0)^2]$ is 3.10 × 10⁻⁶ N. They balance, which answers part 1.

**Student:** Then part 2 is mine. I need $g-3x_0$ = 1070 nm and $g-x_0$ = 1690 nm. Their ratio is 0.633, so

$k_\text{eff}$ = 6.33 N/m.

Without bias, $f_0$ = 3559 Hz. With the square root of the ratio,

$f$ = 2832 Hz.

But my shortcut at $x=0$ was less work. What did it cost me?

**Lecturer:** It gives $f_0\sqrt{1-2\beta}$ = 3140 Hz, which is too high by 309 Hz. The sign of the error follows from the formula: the true gap $g-x_0$ is smaller than $g$, so the electrostatic term that you subtract is larger than you assumed.

**Student:** For part 3, the acceleration pushes with $ma$, so the plate moves by $ma/k$. The mechanical spring hasn't changed.

**Lecturer:** The mechanical spring hasn't, but the electrostatic force has. In the accelerating frame the inertial force $ma$ points toward the electrode. As the plate moves by $\delta$, the electrostatic force increases too. To first order in $\delta$, the balance is

$$k_\text{eff}\,\delta=ma\quad\Rightarrow\quad\delta=\frac{ma}{k_\text{eff}}.$$

With $ma$ = 2.00 × 10⁻⁹ N, this gives $\delta$ = 0.316 nm. Your $ma/k$ is 0.200 nm, the response without bias. Softening lowers the frequency and raises the static response.

**Student:** And for part 4 I put $x_0=g/3$, where $g-3x_0=0$. But how do I know that the bias can bring the plate there?

**Lecturer:** Solve the force balance for the voltage:

$$V^2=\frac{2kx_0(g-x_0)^2}{\varepsilon_0A},\qquad \frac{dV^2}{dx_0}=\frac{2k(g-x_0)(g-3x_0)}{\varepsilon_0A}.$$

From $x_0=0$ to $g/3$, the required voltage rises continuously, so a slowly rising bias carries the equilibrium up to $g/3$. There the voltage has its maximum within the gap:

$$V_\text{PI}=\sqrt{\frac{8kg^3}{27\,\varepsilon_0A}}.$$

For our data, $V_\text{PI}$ = 2.31 V. Above this pull-in voltage the force balance has no solution inside the gap.

**Student:** My shortcut also has a voltage where the stiffness vanishes: $\sqrt{kg^3/(\varepsilon_0A)}$ = 4.25 V.

**Lecturer:** That is above $V_\text{PI}$ by the factor $\sqrt{27/8}$. Your shortcut would assign a positive stiffness to voltages at which the plate has no equilibrium to vibrate about. On the true path, the stiffness reaches zero exactly where the equilibrium ends, because both $k_\text{eff}$ and $dV^2/dx_0$ contain the factor $g-3x_0$.